\section*{Guth-Mullin momentum representation of the Coulomb state and its forward singularity}

\section{The decision at the point $\mathbf p=\mathbf k$}

An ionization amplitude can be evaluated in momentum space by integrating a smooth function $\phi(\mathbf p)$ against the transform of a Coulomb scattering state. One must then decide what to do with the cell that contains $\mathbf p=\mathbf k$. For a plane wave this cell gives $\phi(\mathbf k)$ and everything else gives zero. For a Coulomb state, neither adding that delta-function term nor leaving the cell out is correct. The theorem below gives the contribution of a ball around $\mathbf k$. A cell of another shape can be split into a ball and a remainder, and the remainder integrated separately. The share of the remainder does not in general vanish as the cell shrinks, because the singularity at $\mathbf k$ scales as $q^{-3-i\eta}$: at $\eta=-1$ a very small cube with two faces normal to $\mathbf k$ differs from the ball of equal volume by about 10\%.

Atomic units are used. An electron without spin moves in the field of a fixed charge $Z$. Its incident wave vector $\mathbf k$ lies along $z$, with $k>0$, and $\eta=-Z/k$ is real and nonzero; positive $\eta$ means repulsion. The outgoing state with unit incident amplitude is
\begin{equation}
\psi(\mathbf r)=N e^{ikz}F(-i\eta;1;ik(r-z)),\qquad
N=e^{-\pi\eta/2}\Gamma(1+i\eta), \label{state}
\end{equation}
where $F={}_1F_1$. For $\epsilon>0$ define
\begin{equation}
\tilde\psi_\epsilon(\mathbf p)=\int d^3r\,e^{-i\mathbf p\cdot\mathbf r-\epsilon r}\psi(\mathbf r),
\qquad d\mu=\frac{d^3p}{(2\pi)^3}.
\end{equation}
Let $q=|\mathbf p-\mathbf k|$, and let $u$ be the cosine of the angle between $\mathbf p-\mathbf k$ and $\mathbf k$. Set
\begin{equation}
A=q^2+\epsilon^2,\qquad D=p^2-(k+i\epsilon)^2 .
\end{equation}
Complex powers are principal; $-i0$ denotes approach from the lower half-plane.

\section{Theorem}

(a) For every $\epsilon>0$,
\begin{equation}
\tilde\psi_\epsilon=8\pi N\frac{D^{i\eta}}{A^{1+i\eta}}
\left[\frac{(1+i\eta)\epsilon}{A}-\frac{\eta(k+i\epsilon)}{D}\right]. \label{damped}
\end{equation}

(b) Away from $\mathbf p=\mathbf k$ the limit $\epsilon\to0$ is the Guth-Mullin function
\begin{equation}
\tilde\psi_0(\mathbf p)=-8\pi N\eta k\,
\frac{(p^2-k^2-i0)^{i\eta-1}}{|\mathbf p-\mathbf k|^{2+2i\eta}} . \label{gm}
\end{equation}

(c) The content $W_\epsilon(\Lambda)=\int_{q<\Lambda}\tilde\psi_\epsilon\,d\mu$ of a ball has a limit $W(\Lambda)$, and for $|1+i\eta|\,\Lambda\ll k$
\begin{equation}
W(\Lambda)\simeq\Gamma(1+i\eta)\frac{2\sinh(\pi\eta/2)}{\pi\eta}
\left(\frac{2k}{\Lambda}\right)^{i\eta}. \label{law}
\end{equation}

(d) For every smooth, rapidly decreasing $\phi$ and every $\Lambda>0$,
\begin{equation}
\lim_{\epsilon\to0}\int\tilde\psi_\epsilon\phi\,d\mu
=\phi(\mathbf k)W(\Lambda)+\int_{q<\Lambda}\tilde\psi_0[\phi-\phi(\mathbf k)]d\mu
+\int_{q>\Lambda}\tilde\psi_0\phi\,d\mu. \label{rule}
\end{equation}

The integral of (\ref{gm}) over a ball about $\mathbf k$ does not converge by itself; the damping limit gives it the value $W$.

\section{Lemma 1: the state}

\emph{The function (\ref{state}) solves $(\nabla^2+k^2-2\eta k/r)\psi=0$, is bounded, and tends to $e^{ikz}[k(r-z)]^{i\eta}$ when $k(r-z)\to\infty$.}

\emph{Proof.} Put $\zeta=r-z$. Then $|\nabla\zeta|^2=2\zeta/r$, $\nabla^2\zeta=2/r$ and $\partial_z\zeta=-\zeta/r$. Acting on $e^{ikz}F(\zeta)$, the wave equation becomes, after multiplication by $r/2$,
\begin{equation}
\zeta F''+(1-ik\zeta)F'-\eta kF=0 .
\end{equation}
With $x=ik\zeta$ and division by $ik$ this is $xF_{xx}+(1-x)F_x+i\eta F=0$, Kummer's equation with first parameter $-i\eta$ and second parameter 1. For real $y\to\infty$ the standard asymptotic form is
\begin{equation}
F(-i\eta;1;iy)=\frac{(-iy)^{i\eta}}{\Gamma(1+i\eta)}+O(1/y),\qquad (-i)^{i\eta}=e^{\pi\eta/2}.
\end{equation}
The factor $N$ turns the leading term into $y^{i\eta}$. Since $F$ is continuous and its far form is bounded, $\psi$ is bounded. $\square$

The incident wave therefore keeps a logarithmic phase at any distance. This is the position-space origin of what happens at $\mathbf p=\mathbf k$.

\section{Lemma 2: the damped transform}

\emph{Equation (\ref{damped}) holds.}

\emph{Proof.} First insert a factor $1/r$. Let $\boldsymbol\kappa=\mathbf k-\mathbf p$. For small $|\tau|$ the Yukawa transform, continued to complex arguments, gives
\begin{equation}
\int\frac{d^3r}{r}e^{-\epsilon r+i\boldsymbol\kappa\cdot\mathbf r+i\tau(kr-\mathbf k\cdot\mathbf r)}
=\frac{4\pi}{(\boldsymbol\kappa-\tau\mathbf k)^2+(\epsilon-i\tau k)^2}
=\frac{4\pi}{A-\tau B}.
\end{equation}
The terms $\pm\tau^2k^2$ cancel, leaving $B=2\mathbf k\cdot\boldsymbol\kappa+2i\epsilon k$. Equating coefficients of $\tau^n$,
\begin{equation}
\int\frac{d^3r}{r}e^{-\epsilon r+i\boldsymbol\kappa\cdot\mathbf r}[i(kr-\mathbf k\cdot\mathbf r)]^n
=4\pi\,n!\,\frac{B^n}{A^{n+1}} . \label{moments}
\end{equation}
Now use $F(a;1;x)=\sum_n(a)_nx^n/(n!)^2$ with $a=-i\eta$. Because $0\le kr-\mathbf k\cdot\mathbf r\le2kr$, the left side of (\ref{moments}) is at most $4\pi(n+1)!(2k)^n/\epsilon^{n+2}$ in modulus. For $\epsilon>2k$ the sum may therefore be integrated term by term, and the same bound gives $|B/A|\le2k/\epsilon<1$. The binomial series yields
\begin{equation}
\frac{4\pi}{A}\sum_n\frac{(a)_n}{n!}\left(\frac BA\right)^n
=\frac{4\pi}{A}\left(1-\frac BA\right)^{i\eta}
=4\pi\frac{D^{i\eta}}{A^{1+i\eta}} . \label{nord}
\end{equation}
Here $A-B=p^2-k^2+\epsilon^2-2i\epsilon k=D$. Since $F$ is bounded, the original integral is analytic in $\epsilon$ for $\operatorname{Re}\epsilon>0$. For real $\epsilon>0$ one has $A>0$ and $\operatorname{Im}D=-2\epsilon k<0$, so the principal power never meets its cut and (\ref{nord}) continues to all $\epsilon>0$.

The operation $-\partial_\epsilon$ removes the factor $1/r$. With $\partial_\epsilon A=2\epsilon$ and $\partial_\epsilon D=-2i(k+i\epsilon)$,
\begin{equation}
-\partial_\epsilon\frac{D^{i\eta}}{A^{1+i\eta}}
=-2\eta(k+i\epsilon)\frac{D^{i\eta-1}}{A^{1+i\eta}}
+2\epsilon(1+i\eta)\frac{D^{i\eta}}{A^{2+i\eta}} .
\end{equation}
Multiplication by $4\pi N$ gives (\ref{damped}). $\square$

At $\eta=0$ the result is $8\pi\epsilon/(q^2+\epsilon^2)^2$, whose integral over $d\mu$ is 1; it tends to $(2\pi)^3\delta(\mathbf p-\mathbf k)$.

\section{Lemma 3: the content of a ball}

\emph{$W_\epsilon(\Lambda)$ has a limit, which obeys (\ref{law}).}

\emph{Proof.} In the chosen variables $D=q^2+2kqu+\epsilon^2-2i\epsilon k$. Let $D_\pm$ be its values at $u=\pm1$. Then
\begin{equation}
\int_{-1}^1D^{i\eta}du=\frac{D_+^{1+i\eta}-D_-^{1+i\eta}}{2kq(1+i\eta)},\qquad
\frac{D_\pm}{A}=1+\frac{2k}{\pm q+i\epsilon}.
\end{equation}
The second relation follows from $q^2+\epsilon^2=(q+i\epsilon)(q-i\epsilon)$. Define
\begin{equation}
h(z)=\left(1+\frac{2k}{z}\right)^{1+i\eta},\qquad f(q)=h(q+i\epsilon).
\end{equation}
The prefactor is $4\pi N\cdot2\pi/(2\pi)^3=N/\pi$. The $D_-$ part, with $q\to-q$, supplies the negative half of the range:
\begin{equation}
\int_{q<\Lambda}4\pi N\frac{D^{i\eta}}{A^{1+i\eta}}d\mu
=\frac{N}{2\pi k(1+i\eta)}\int_{-\Lambda}^{\Lambda}q f(q)\,dq .
\end{equation}
Apply $-\partial_\epsilon$, use $\partial_\epsilon f=if'$, and integrate by parts:
\begin{equation}
W_\epsilon=\frac{iN}{2\pi k(1+i\eta)}
\left\{\int_{-\Lambda}^{\Lambda}f\,dq-\Lambda[f(\Lambda)+f(-\Lambda)]\right\}. \label{exactW}
\end{equation}
For $\operatorname{Im}z>0$ the number $1+2k/z$ has negative imaginary part, so $h$ is analytic there. The straight path from $-\Lambda+i\epsilon$ to $\Lambda+i\epsilon$ can be lifted to an arc that avoids $z=0$. As $\epsilon\to0$ the arc becomes the upper semicircle of radius $\Lambda$. There $h$ is continuous, provided its value at the left end $z=-\Lambda$ is taken as the limit from above; for $\Lambda<2k$ the number $1+2k/z$ is negative at that end and has argument $-\pi$. The limit exists, and $W(\Lambda)$ is (\ref{exactW}) with $h$ on this semicircle.

For small $\Lambda$, $h\simeq(2k/z)^{1+i\eta}$ with $z=\Lambda e^{i\pi}$ at the left end. Since $(e^{i\pi})^{-i\eta}=e^{\pi\eta}$,
\begin{align}
\int z^{-1-i\eta}dz&=\frac i\eta\Lambda^{-i\eta}(1-e^{\pi\eta}),\\
\Lambda\left[\Lambda^{-1-i\eta}+(\Lambda e^{i\pi})^{-1-i\eta}\right]
&=\Lambda^{-i\eta}(1-e^{\pi\eta}).
\end{align}
Their difference contains $i/\eta-1=i(1+i\eta)/\eta$. Hence
\begin{equation}
W\simeq N\frac{e^{\pi\eta}-1}{\pi\eta}\left(\frac{2k}{\Lambda}\right)^{i\eta},
\end{equation}
and $e^{-\pi\eta/2}(e^{\pi\eta}-1)=2\sinh(\pi\eta/2)$ gives (\ref{law}). $\square$

With $|\Gamma(1+i\eta)|^2=\pi\eta/\sinh\pi\eta$, the small-ball modulus is
\begin{equation}
|W|^2\to\frac{\tanh(\pi\eta/2)}{\pi\eta/2}. \label{modulus}
\end{equation}
The modulus does not shrink with the ball, so the cell cannot be dropped. An added term $c(2\pi)^3\delta(\mathbf p-\mathbf k)$ would add the constant $c$ to $W(\Lambda)$. The law (\ref{law}) is a pure power $\Lambda^{-i\eta}$ without a constant, and in this sense there is no separate delta function.

\section{Proof of (b) and (d)}

Split $\phi$ as in (\ref{rule}), but with $\tilde\psi_\epsilon$ in the integrals. The first part is $\phi(\mathbf k)W_\epsilon$, covered by Lemma 3.

In the second part let $g$ be the average of $\phi-\phi(\mathbf k)$ over the azimuth about $\mathbf k$. Only this average enters, because $A$ and $D$ do not depend on the azimuth. It is a smooth function of $qu$ and $q^2(1-u^2)$ that vanishes at $q=0$, so both $g$ and $\partial_ug$ are bounded by a constant times $q$. Also $|D^{i\eta}|\le e^{\pi|\eta|}$, because $-\pi<\arg D<0$. The damping term in (\ref{damped}) is then bounded by a constant times
\begin{equation}
\epsilon\int_0^\Lambda\frac{q^3dq}{(q^2+\epsilon^2)^2}=O(\epsilon\ln(1/\epsilon)),
\end{equation}
and vanishes. In the other term write
\begin{equation}
D^{i\eta-1}=\frac{1}{2ikq\eta}\,\partial_uD^{i\eta} \label{parts}
\end{equation}
and integrate by parts in $u$. The factor $1/q$ is compensated by $g$ or $\partial_ug$, and $q^2/A\le1$. The radial integrand is bounded uniformly in $\epsilon$, so the limit may be taken inside.

For $q>\Lambda$ the damping term is $O(\epsilon)$ and (\ref{parts}) works in the same way, with convergence at large $q$ ensured by $\phi$. The symbol $-i0$ in (\ref{gm}) means precisely (\ref{parts}) at $\epsilon=0$. This proves (d), and (b) follows by taking $\phi$ zero near $\mathbf k$. $\square$

\section{Remarks}

\paragraph{Two singular sets.} On the whole shell $p=k$ the function (\ref{gm}) has the singularity of the outgoing wave. Below the shell $(p^2-k^2-i0)^{i\eta-1}=-e^{\pi\eta}|p^2-k^2|^{i\eta-1}$. After multiplication by $|p^2-k^2|\,q^2$, the modulus just below is $e^{\pi\eta}$ times that just above. At $\mathbf p=\mathbf k$ the shell meets the zero of $q$. There the leading singularity scales as $q^{-3-i\eta}$, which is not absolutely integrable in three dimensions. This point takes over the role of the delta function.

\paragraph{Why a finite damping cannot be read term by term.} The same angular integration gives for the damping term alone the content
\begin{equation}
P_\epsilon=\frac{N\epsilon}{\pi k}\int_{-\Lambda}^{\Lambda}\frac{q f(q)}{q^2+\epsilon^2}dq .
\end{equation}
Put $q=\epsilon s$. As $\epsilon\to0$, $f$ may be replaced by $[2k/\epsilon(s+i)]^{1+i\eta}$; the correction is suppressed by $\epsilon$, up to a logarithm. Closing the path around $s=i$,
\begin{align}
P_\epsilon&\simeq\frac{2N}{\pi}\left(\frac{2k}{\epsilon}\right)^{i\eta}
\int_{-\infty}^{\infty}\frac{s\,ds}{(s-i)(s+i)^{2+i\eta}}\nonumber\\
&=\frac{2N}{\pi}\left(\frac{2k}{\epsilon}\right)^{i\eta}\frac\pi2\,2^{-i\eta}e^{\pi\eta/2}
=\Gamma(1+i\eta)\left(\frac k\epsilon\right)^{i\eta}.
\end{align}
The term that becomes the delta function at $\eta=0$ now rotates without converging. Since the sum converges, the other term cancels this rotation.

\paragraph{Weak coupling and large balls.} For $\eta\to0$ at fixed $\Lambda$, $h\to1+2k/z$. The braces in (\ref{exactW}) become $2\Lambda-2\pi ik-2\Lambda$, and $W\to1$: the delta function returns. For small balls this needs $|\eta|\ln(2k/\Lambda)\ll1$, so the limits $\eta\to0$ and $\Lambda\to0$ do not commute. For $\Lambda\to\infty$, $h=1+2k(1+i\eta)/z+O(z^{-2})$ and the braces tend to $-2\pi ik(1+i\eta)$. Then $W\to N=\psi(0)$, as inversion of the transform at the origin requires.

\paragraph{Ionization amplitudes.} The state with incoming spherical waves is $\psi^-_{\mathbf k}=(\psi_{-\mathbf k})^*$. Since (\ref{damped}) depends on $p^2$ and $|\mathbf p-\mathbf k|$, its transform is $\tilde\psi_\epsilon(\mathbf p)^*$. In a bra it is conjugated once more, so (\ref{rule}) applies directly to $\langle\psi^-_{\mathbf k}|\phi\rangle$.

\paragraph{Limits of validity.} The proof assumes that $\phi$ is smooth at $\mathbf k$; a jump or a divergence there is not covered. A second continuum state with the same wave vector, or a factor $1/|\mathbf p-\mathbf k|^2$, needs a separate treatment. The proof also uses the unscreened Coulomb state at all distances.

\section{An electron in the field of a fixed proton}

Take $k=1/a_0$ and $Z=1$, so $\eta=-1$ and the energy is $k^2/2=0.5$ hartree, or 13.61 eV. Position-space quadrature of the damped transform agrees with (\ref{damped}) to a relative error of at most $1.5\times10^{-12}$ in eight cases, which include $\eta=0.6$. The shell ratio is $e^{-\pi}=0.0432$: for this attraction the scaled modulus is about 23 times larger just above the shell than just below.

For a ball of radius $\Lambda=0.5/a_0$ and $\epsilon=10^{-4}/a_0$, the damping term and the other term add to
\begin{equation}
(-0.4540-0.2573i)+(0.7584-0.5487i)=0.3044-0.8060i .
\end{equation}
The semicircle gives the limit $W=0.3046-0.8063i$. Between $\epsilon=10^{-3}/a_0$ and $10^{-4}/a_0$ the damping term moves from $0.492-0.164i$ to $-0.454-0.257i$, while the sum changes by about 0.003.

At this radius the small-ball law gives $0.357-0.676i$, an error of 16\% relative to $|W|$. At $\Lambda=0.001/a_0$ the error is 0.04\%, and $|W|=0.7643$ is close to the limiting modulus 0.7641 from (\ref{modulus}).

As a test function take a Gaussian of unit height and width $0.25/a_0$, centred at $1.2/a_0$ on the $z$ axis. Then $\phi(\mathbf k)=\exp[-0.2^2/(2\cdot0.25^2)]=0.7261$, which would be the plane-wave result. For $\Lambda=0.5/a_0$ the three parts of (\ref{rule}) are
\begin{align}
\phi(\mathbf k)W&=0.2212-0.5855i,\nonumber\\
\text{inner integral}&=-0.3466-0.2751i,\nonumber\\
\text{outer integral}&=0.0354-0.0182i .
\end{align}
Their sum, $-0.0901-0.8788i$ from the unrounded values, agrees with the position-space integral to all printed digits. The test was also passed with $\Lambda=0.2/a_0$ and with $\eta=0.6$. Relative to the plane-wave value, the modulus is 22\% larger and the phase is shifted by $-96^\circ$. The ball term alone is not the answer.

The return of the delta function is visible at $\Lambda=0.1/a_0$: for $\eta=-0.01$, $W=1.0000-0.0242i$. To first order in $\eta$, (\ref{law}) has the phase $\eta[\ln(2k/\Lambda)-\gamma]$, with Euler's constant $\gamma\simeq0.577$. This is $-0.01(2.996-0.577)=-0.0242$, as found. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
wave number k = 1.000 1/a0, nuclear charge Z = 1
eta = -1.000, energy = 0.500 hartree = 13.6057 eV
N = psi(0) = +2.395693 +0.745383i, |N| = 2.508972
damped transform at p=(0.4,0,0.3)/a0, eps=0.5/a0, in a0^3:
  position quadrature: -2.265787 +0.216232i
  closed form:         -2.265787 +0.216232i
largest relative error, 8 cases: 1.5e-12
shell ratio below/above, eta=-1:  0.04321
  exp(pi*eta) = 0.04321
shell ratio below/above, eta=0.6: 6.58598
  exp(pi*eta) = 6.58606
ball content, Lam=0.5/a0, eta=-1 (dimensionless):
 eps=1e-01/a0 damping term -0.482679 -0.454944i
   other term +0.658064 -0.130551i  sum +0.175385 -0.585495i
 eps=1e-02/a0 damping term -0.247089 +0.492244i
   other term +0.534890 -1.275572i  sum +0.287802 -0.783327i
 eps=1e-03/a0 damping term +0.491943 -0.164083i
   other term -0.189095 -0.639897i  sum +0.302847 -0.803980i
 eps=1e-04/a0 damping term -0.453988 -0.257338i
   other term +0.758382 -0.548709i  sum +0.304394 -0.806047i
Gamma(1+i eta)(k/eps)^(i eta), last eps: -0.453636 -0.257378i
  its modulus: 0.521564
limit W(Lam) from lifted path: +0.304566 -0.806277i
W(Lam) and small-ball law, eta=-1:
 Lam=0.5/a0 W=+0.304566 -0.806277i |W|=0.861883
   law=+0.357010 -0.675589i
 Lam=0.1/a0 W=-0.716237 -0.320476i |W|=0.784666
   law=-0.688877 -0.330645i
 Lam=0.01/a0 W=+0.216899 +0.734857i |W|=0.766199
   law=+0.214316 +0.733448i
 Lam=0.001/a0 W=+0.402398 -0.649824i |W|=0.764327
   law=+0.402465 -0.649538i
modulus of the law: 0.764119
W at Lam=10000/a0: +2.395388 +0.745288i
Gaussian test: centre 1.2/a0 on z, width 0.25/a0
  phi(k), the plane-wave result: 0.726149
  position-space integral: -0.090057 -0.878786i
  momentum rule, Lam=0.5/a0: -0.090057 -0.878786i
    phi(k)*W: +0.221160 -0.585477i
    inner: -0.346601 -0.275130i
    outer: +0.035383 -0.018179i
weak coupling, Lam=0.1/a0:
  eta=-0.1: W=+0.969830 -0.239974i
  eta=-0.01: W=+0.999985 -0.024193i
  eta=-0.001: W=+1.000029 -0.002419i
\end{verbatim}
